# Vanderbilt's projectors: confinement to the sphere and biorthogonality: a program that tests the result

```python
"""Vanderbilt projectors for the hydrogen atom (Hartree atomic units).

Result under test: with chi_i = (e_i - T - v_loc) ps_i, B_ij = <ps_i|chi_j>,
the functions p_i = sum_j (B^-1)_ji chi_j vanish for r > RC and satisfy
<ps_k|p_i> = delta_ki.
ae_i : radial all-electron wave u_i(r) at energy e_i in v = -1/r
ps_i : radial pseudo wave, equal to ae_i for r >= RC, polynomial inside
v_loc: local potential, equal to -1/r for r >= RC, polynomial inside
T    : -1/2 d^2/dr^2 + l(l+1)/(2 r^2);  <f|g> = integral of f g dr
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial

RC = 1.5          # sphere radius, bohr
R_OUT = 4 * RC    # radius of the large ball used for independent integrals
NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def gauss(a, b):
    return 0.5 * (b - a) * NODES + 0.5 * (a + b), 0.5 * (b - a) * WEIGHTS


def match(powers, targets):
    """Polynomial with given powers and given derivatives 0,1,2,... at RC."""
    rows = [[Polynomial.basis(p).deriv(n)(RC) if n else RC**p for p in powers]
            for n in range(len(targets))]
    coef = np.linalg.solve(np.array(rows, float), np.array(targets, float))
    full = np.zeros(max(powers) + 1)
    full[list(powers)] = coef
    return Polynomial(full)


def piecewise(inner, outer):
    return lambda r: np.where(np.asarray(r) < RC, inner(r), outer(r))


V_IN = match([0, 2, 4], [-1 / RC, 1 / RC**2, -2 / RC**3])
v_loc = piecewise(V_IN, lambda r: -1 / r)


def weak_form(l, e, g, dg, f, df, pot):
    """<g|(e - T - pot) f> over r < R_OUT, using first derivatives only."""
    total = 0.5 * g(R_OUT) * df(R_OUT)
    for a, b in ((0, RC), (RC, R_OUT)):
        r, w = gauss(a, b)
        v_eff = l * (l + 1) / (2 * r**2) + pot(r)
        total += np.sum(w * ((e - v_eff) * g(r) * f(r) - 0.5 * dg(r) * df(r)))
    return float(total)


def all_electron(l):
    """Bound wave and zero-energy wave, both behaving as 2 r^(l+1) at r=0."""
    r = sp.symbols("r", positive=True)
    m = 2 * l + 1
    scale = 2 * sp.factorial(m) / sp.sqrt(2)**m
    waves = [2 * r**(l + 1) * sp.exp(-r / (l + 1)),
             scale * sp.sqrt(r) * sp.besselj(m, sp.sqrt(8 * r))]
    energies = [-0.5 / (l + 1)**2, 0.0]
    derivs = [[sp.lambdify(r, sp.diff(u, r, n) if n else u,
                           modules=["scipy", "numpy"]) for n in range(4)]
              for u in waves]
    return energies, derivs


def build(l):
    energies, ae = all_electron(l)
    powers = [l + 1 + 2 * k for k in range(4)]
    ps = [match(powers, [d(RC) for d in ae[i]]) for i in range(2)]

    def chi(i, r):   # inside the sphere, from the definition
        v_eff = l * (l + 1) / (2 * r**2) + V_IN(r)
        return (energies[i] - v_eff) * ps[i](r) + 0.5 * ps[i].deriv(2)(r)

    r, w = gauss(0, RC)
    B = np.array([[np.sum(w * ps[i](r) * chi(j, r)) for j in range(2)]
                  for i in range(2)])
    return energies, ae, ps, chi, B


def boundary_slope(l, e, edge_value, B, projector, nonlocal_on):
    """Solve (T + v_loc + V_NL - e) u = 0 for r < RC with u(RC) given."""
    n = 8
    basis = [Polynomial.basis(l + 1 + 2 * k) / RC**(l + 1 + 2 * k)
             for k in range(n)]
    pts = RC * np.sin(np.pi * (np.arange(1, n) - 0.5) / (2 * (n - 1)))
    r, w = gauss(0, RC)
    A = np.zeros((n, n))
    for k, b in enumerate(basis):
        v_eff = l * (l + 1) / (2 * pts**2) + V_IN(pts)
        A[:-1, k] = -0.5 * b.deriv(2)(pts) + (v_eff - e) * b(pts)
        if nonlocal_on:
            A[:-1, k] += projector(pts).T @ B @ (projector(r) @ (w * b(r)))
        A[-1, k] = b(RC)
    rhs = np.zeros(n)
    rhs[-1] = edge_value
    c = np.linalg.solve(A, rhs)
    return sum(ck * b.deriv()(RC) for ck, b in zip(c, basis))


def analyse(l):
    energies, ae, ps, chi, B = build(l)
    B_inv = np.linalg.inv(B)

    def projector(r):
        return B_inv.T @ np.array([chi(j, r) for j in range(2)])

    # Confinement: symbolic second derivatives of the waves outside RC
    r_far = np.linspace(RC, R_OUT, 200)
    v_far = l * (l + 1) / (2 * r_far**2) - 1 / r_far
    outside = max(np.max(np.abs((energies[i] - v_far) * ae[i][0](r_far)
                                + 0.5 * ae[i][2](r_far))) for i in range(2))
    assert outside < 1e-10
    # Quadratic approach to zero at the sphere surface
    edge_ratio = [chi(i, RC - 2e-3) / chi(i, RC - 1e-3) for i in range(2)]
    assert all(abs(q - 4) < 0.1 for q in edge_ratio)

    # Overlaps on the large ball, without second derivatives
    f = [piecewise(ps[i], ae[i][0]) for i in range(2)]
    df = [piecewise(ps[i].deriv(), ae[i][1]) for i in range(2)]
    W = np.array([[weak_form(l, energies[j], f[k], df[k], f[j], df[j], v_loc)
                   for j in range(2)] for k in range(2)])
    assert np.allclose(W, B, atol=1e-10, rtol=0)
    overlap = W @ B_inv
    assert np.allclose(overlap, np.eye(2), atol=1e-7, rtol=0)
    wrong = W @ B_inv.T

    # Asymmetry of B from separate overlap integrals
    r, w = gauss(0, RC)
    Q = np.array([[np.sum(w * (ae[i][0](r) * ae[j][0](r) - ps[i](r) * ps[j](r)))
                   for j in range(2)] for i in range(2)])
    asym = B[0, 1] - B[1, 0]
    law = (energies[0] - energies[1]) * Q[0, 1]
    assert abs(asym - law) < 1e-10 and abs(asym) > 1e-7

    # The nonlocal equation reproduces the all-electron boundary slope
    slopes = []
    for i in range(2):
        edge = ae[i][0](RC)
        full = boundary_slope(l, energies[i], edge, B, projector, True) / edge
        loc = boundary_slope(l, energies[i], edge, B, projector, False) / edge
        exact = ae[i][1](RC) / edge
        assert abs(full - exact) < 1e-6
        slopes.append((exact, full, loc))
    return dict(e=energies, ae=ae, ps=ps, chi=chi, B=B, B_inv=B_inv,
                projector=projector, outside=outside, edge=edge_ratio,
                overlap=overlap, wrong=wrong, Q=Q, asym=asym, law=law,
                slopes=slopes, f=f, df=df)


s = analyse(0)
p = analyse(1)
assert np.max(np.abs(s["wrong"] - np.eye(2))) > 1e-3
assert all(abs(loc - exact) > 1e-2 for exact, full, loc in s["slopes"])

# A wave continuous in value but not in slope: surface term at RC
e1, u1, du1 = s["e"][0], s["ae"][0][0], s["ae"][0][1]
inner_slope = u1(RC) / RC
kinked = piecewise(lambda r: inner_slope * r, u1)
d_kinked = piecewise(lambda r: inner_slope + 0 * r, du1)
probe = lambda r: r * np.exp(-r)
d_probe = lambda r: (1 - r) * np.exp(-r)
r_in, w_in = gauss(0, RC)
kink_full = weak_form(0, e1, probe, d_probe, kinked, d_kinked, v_loc)
kink_regular = np.sum(w_in * probe(r_in) * (e1 - V_IN(r_in)) * inner_slope * r_in)
surface_weight = 0.5 * (du1(RC) - inner_slope)
assert abs(kink_full - kink_regular - surface_weight * probe(RC)) < 1e-10
assert abs(surface_weight) > 1e-2

# One channel: alter v_loc inside the sphere until <ps|chi> = 0, chi nonzero
bump = lambda r: np.where(np.asarray(r) < RC, (1 - (r / RC)**2)**3, 0.0)
ps1 = s["ps"][0](r_in)
strength = s["B"][0, 0] / np.sum(w_in * bump(r_in) * ps1**2)
B_single = weak_form(0, e1, s["f"][0], s["df"][0], s["f"][0], s["df"][0],
                     lambda r: v_loc(r) + strength * bump(r))
chi_single = s["chi"](0, r_in) - strength * bump(r_in) * ps1
chi_norm = np.sqrt(np.sum(w_in * chi_single**2))
assert abs(B_single) < 1e-10 and chi_norm > 1e-3


def row(values, digits=6):
    return "  ".join(f"{x:.{digits}f}" for x in np.ravel(values))


print("Hydrogen, s channel; x = r/r_c; all-electron waves start as 2r at the origin")
print(f"sphere radius r_c = {RC} bohr; large ball radius = {R_OUT} bohr")
print("energies e_1, e_2 (hartree):", row(s["e"], 4))
print("v_loc coefficients of x^0, x^2, x^4 (hartree):",
      row([V_IN.coef[k] * RC**k for k in (0, 2, 4)]))
for i in range(2):
    print(f"pseudo wave {i+1}, coefficients of x, x^3, x^5, x^7 (bohr^-1/2):",
          row([s["ps"][i].coef[k] * RC**k for k in (1, 3, 5, 7)]))
print("u_1, u_2 at r_c (bohr^-1/2):", row([s["ae"][i][0](RC) for i in range(2)]))
print("r (bohr) | chi_1 chi_2 (hartree bohr^-1/2) | p_1 p_2 (bohr^-1/2)")
for radius in (0.3, 0.6, 0.9, 1.2, 1.4):
    pt = np.array([radius])
    print(f"{radius:.1f} |", row([s["chi"](i, pt) for i in range(2)]), "|",
          row(s["projector"](pt), 4))
print(f"largest |chi| from r_c to large ball (hartree bohr^-1/2): {s['outside']:.1e}")
print("chi(r_c-0.002)/chi(r_c-0.001), i = 1, 2:", row(s["edge"], 3))
print("B_11 B_12 B_21 B_22 (hartree):", row(s["B"], 8))
print(f"det B (hartree^2): {np.linalg.det(s['B']):.6e}")
print(f"condition number of B: {np.linalg.cond(s['B']):.1f}")
print("B^-1: 11 12 21 22 (1/hartree):", row(s["B_inv"], 4))
print("overlaps <ps_k|p_i>: 11 12 21 22:", row(s["overlap"], 8))
print(f"largest deviation from unit matrix: "
      f"{np.max(np.abs(s['overlap'] - np.eye(2))):.1e}")
print("overlaps with transposed inverse: 11 12 21 22:", row(s["wrong"], 4))
print("Q_11 Q_12 Q_22 (dimensionless):",
      row([s["Q"][0, 0], s["Q"][0, 1], s["Q"][1, 1]], 8))
print(f"B_12 - B_21 (hartree): {s['asym']:.8f}")
print(f"(e_1 - e_2) Q_12 (hartree): {s['law']:.8f}")
print("u'/u at r_c (1/bohr): all-electron, with V_NL, v_loc only")
for i in range(2):
    print(f"  wave {i+1}:", row(s["slopes"][i]))
print(f"kinked wave: surface weight (hartree bohr^1/2) = {surface_weight:.6f}")
print(f"kinked wave: weak form {kink_full:.6f}, regular part {kink_regular:.6f},"
      f" surface part {surface_weight * probe(RC):.6f} (probe r exp(-r), a.u.)")
print(f"singular one-channel case: added potential at r=0 (hartree) = {strength:.6f}")
print(f"  <ps|chi> (hartree) = {B_single:.1e}, norm of chi (hartree) = {chi_norm:.6f}")
print("p channel, energies (hartree):", row(p["e"], 4))
print("p channel, B_11 B_12 B_21 B_22 (hartree):", row(p["B"], 8))
print(f"p channel, largest deviation of overlaps from unit matrix: "
      f"{np.max(np.abs(p['overlap'] - np.eye(2))):.1e}")
print("tests ok")
```

Output:

```
Hydrogen, s channel; x = r/r_c; all-electron waves start as 2r at the origin
sphere radius r_c = 1.5 bohr; large ball radius = 6.0 bohr
energies e_1, e_2 (hartree): -0.5000  0.0000
v_loc coefficients of x^0, x^2, x^4 (hartree): -1.250000  0.833333  -0.250000
pseudo wave 1, coefficients of x, x^3, x^5, x^7 (bohr^-1/2): 1.689165  -1.741461  0.925642  -0.203955
pseudo wave 2, coefficients of x, x^3, x^5, x^7 (bohr^-1/2): 1.628388  -2.282557  1.166372  -0.248193
u_1, u_2 at r_c (bohr^-1/2): 0.669390  0.264009
r (bohr) | chi_1 chi_2 (hartree bohr^-1/2) | p_1 p_2 (bohr^-1/2)
0.3 | -0.199618  -0.193355 | -14.3599  18.8433
0.6 | -0.327739  -0.328906 | -10.0897  14.5534
0.9 | -0.313153  -0.328700 | 7.3581  -6.7450
1.2 | -0.145168  -0.159444 | 11.7370  -13.2414
1.4 | -0.022947  -0.025935 | 2.7169  -3.1398
largest |chi| from r_c to large ball (hartree bohr^-1/2): 1.1e-16
chi(r_c-0.002)/chi(r_c-0.001), i = 1, 2: 3.994  3.993
B_11 B_12 B_21 B_22 (hartree): -0.17340741  -0.17940639  -0.14274165  -0.14698090
det B (hartree^2): -1.211874e-04
condition number of B: 860.1
B^-1: 11 12 21 22 (1/hartree): 1212.8394  -1480.4042  -1177.8584  1430.9025
overlaps <ps_k|p_i>: 11 12 21 22: 1.00000000  -0.00000000  0.00000000  1.00000000
largest deviation from unit matrix: 5.4e-12
overlaps with transposed inverse: 11 12 21 22: 55.2786  -52.4637  44.4684  -42.1859
Q_11 Q_12 Q_22 (dimensionless): 0.07304319  0.07332949  0.07296679
B_12 - B_21 (hartree): -0.03666475
(e_1 - e_2) Q_12 (hartree): -0.03666475
u'/u at r_c (1/bohr): all-electron, with V_NL, v_loc only
  wave 1: -0.333333  -0.333333  0.226145
  wave 2: -2.840249  -2.840249  -0.699332
kinked wave: surface weight (hartree bohr^1/2) = -0.334695
kinked wave: weak form -0.043058, regular part 0.068963, surface part -0.112021 (probe r exp(-r), a.u.)
singular one-channel case: added potential at r=0 (hartree) = -1.309018
  <ps|chi> (hartree) = -1.1e-15, norm of chi (hartree) = 0.133857
p channel, energies (hartree): -0.1250  0.0000
p channel, B_11 B_12 B_21 B_22 (hartree): -0.10652892  -0.10603035  -0.10338431  -0.10288143
p channel, largest deviation of overlaps from unit matrix: 6.6e-10
tests ok
```
